# How Much Resistivity Do Closely Spaced Twin Boundaries Add to Copper?: a numerical check

```python
"""Result under test: parallel twin boundaries with specific resistivity gamma
(voltage step / current density, normal current), spaced d apart, add gamma/d
to the resistivity, even when the mean free path l exceeds d, provided that
the reflection probability R is small in every direction, also compared with d/l.
Symbols: n electron density, kF Fermi wave number, rho0 bulk resistivity,
mu cosine between electron velocity and boundary normal, T = 1 - R.
The transport solver finds the electron distribution in a periodic cell with
partly reflecting walls; it does not assume that resistances add."""
import numpy as np
from scipy.constants import e, hbar, pi

NM = 1e-9
MICROOHM_CM = 1e-8   # in ohm m

# Inputs (material values are rough typical ones for copper films)
gamma = 1.7e-17              # ohm m^2, twin boundary
d = 15 * NM                  # twin spacing
lattice = 0.36 * NM          # fcc cube edge, four atoms per cube
rho0 = 1.7 * MICROOHM_CM     # room-temperature bulk resistivity
gamma_grain = 3e-16          # ohm m^2, ordinary grain boundary
grain = 500 * NM
thickness = 1000 * NM
temp_coeff = 0.004           # per K
heating = 80.0               # K

# Headline estimate and free-electron quantities
added = gamma / d
n = 4 / lattice**3
kF = (3 * pi**2 * n) ** (1 / 3)
rho_l = hbar * kF / (n * e**2)     # product rho0 * l
mfp = rho_l / rho0
odds = gamma / (1.5 * rho_l)       # R/T from momentum balance
R = odds / (1 + odds)

# Conductivity per mean free path from the Fermi-surface integral
x, wx = np.polynomial.legendre.leggauss(20)
surface_integral = 2 * pi * kF**2 * np.sum(wx * x**2)
sigma_per_l = e**2 / (4 * pi**3 * hbar) * surface_integral
assert abs(sigma_per_l * rho_l - 1) < 1e-10


def wall_resistance(spacing, free_path, reflect, cells=60, nodes=8):
    """Added resistivity times spacing, in units of rho0*l.

    reflect is a function of mu in (0, 1)."""
    g, wg = np.polynomial.legendre.leggauss(nodes)
    mu, w = (g + 1) / 2, wg / 2
    direction = np.concatenate([mu, -mu])
    weight = np.concatenate([w, w]) / 2
    K = 2 * nodes
    size = K * (cells + 1)
    A = np.zeros((size, size))
    b = np.zeros(size)
    dx = spacing / free_path / cells
    relax = np.eye(K) - np.outer(np.ones(K), weight)
    stream = np.diag(direction) / dx
    for i in range(cells):
        rows = slice(i * K, (i + 1) * K)
        A[rows, i * K:(i + 1) * K] = -stream + relax / 2
        A[rows, (i + 1) * K:(i + 2) * K] = stream + relax / 2
    last = cells * K
    for m in range(nodes):
        r = float(reflect(mu[m]))
        t = 1 - r
        row = last + m
        A[row, m] += 1
        A[row, nodes + m] -= r
        A[row, last + m] -= t
        b[row] = t
        row = last + nodes + m
        A[row, last + nodes + m] += 1
        A[row, nodes + m] -= t
        A[row, last + m] -= r
        b[row] = -t
    # One equation is redundant (current conservation); fix the free constant
    A[0, :] = 1.0
    b[0] = 0.0
    h = np.linalg.solve(A, b).reshape(cells + 1, K)
    currents = h @ (weight * direction)
    assert np.ptp(currents) < 1e-7 * abs(currents.mean())
    ratio = free_path / (3 * spacing * currents.mean())
    return (ratio - 1) * spacing / free_path


# A transparent wall must add nothing
assert abs(wall_resistance(d, mfp, lambda m: 0.0)) < 1e-8

# Additivity: the same wall at spacings below and above the mean free path
spacings_nm = [5, 15, 60, 200]
solved = [wall_resistance(s * NM, mfp, lambda m: R) * rho_l
          for s in spacings_nm]
for value in solved:
    assert abs(value / gamma - 1) < 0.03   # corrections of higher order in R
added_solved = solved[1] / d
assert abs(added_solved / (solved[3] / d) - 1) < 0.03

# Reflection that depends on angle, with the same first-order resistance
angular = [wall_resistance(s * NM, mfp, lambda m: 5 * R * (1 - m)) * rho_l
           for s in (15, 200)]
assert abs(angular[0] / angular[1] - 1) < 0.05
assert abs(angular[0] / (1.5 * R * rho_l) - 1) < 0.05

# Strong reflection with close spacing: the weak-reflection formula must fail
strong = wall_resistance(5 * NM, mfp, lambda m: 0.5) / 1.5
assert 0.88 < strong < 0.96

# Hot metal: shorter mean free path, same wall
rho_hot_rise = rho0 * temp_coeff * heating
mfp_hot = rho_l / (rho0 + rho_hot_rise)
hot = wall_resistance(d, mfp_hot, lambda m: R) * rho_l
assert abs(hot / solved[1] - 1) < 0.01

# Interference between two planes, averaged over direction
N = 200000
m = (np.arange(N) + 0.5) / N
T2 = (1 - R)**2 / (1 + R**2 - 2 * R * np.cos(2 * kF * d * m))
coherent = 1 / np.mean(2 * m * T2) - 1
incoherent = 2 * R / (1 - R)
assert abs(coherent / incoherent - 1) < 0.02

# Current direction: count the planes crossed by long straight paths.
# This takes in-plane current to meet no twin resistance, which holds for a
# spherical Fermi surface. Copper's is not spherical, and in-plane current
# there can meet a twin resistance as large as the normal one.
path = 1e5 * d
c = (np.arange(2000) + 0.5) / 2000
crossings = np.floor(path * c / d)
random_added = np.mean(crossings * gamma * c / path)
assert abs(random_added / (added / 3) - 1) < 1e-3

# Diffuse film surfaces: thick-film formula against depth-direction integral
surface_added = 3 / 8 * rho0 * mfp / thickness
mu_s = (np.arange(400) + 0.5) / 400
z = (np.arange(4000) + 0.5) / 4000 * thickness
depth_mean = np.array([np.mean(1 - np.exp(-z / (mfp * q))) for q in mu_s])
sigma_ratio = np.mean(1.5 * (1 - mu_s**2) * depth_mean)
surface_exact = rho0 * (1 / sigma_ratio - 1)
assert abs(surface_exact / surface_added - 1) < 0.04

grain_added = gamma_grain / grain
grain_same_spacing = gamma_grain / d
kelvin_equal = added / (rho0 * temp_coeff)
assert abs(added / MICROOHM_CM - 0.11) < 0.005
assert rho_hot_rise > max(added, grain_added, surface_added)

u = MICROOHM_CM
print("INPUTS (material values rough)")
print(f"twin specific resistivity: {gamma:.2e} ohm m^2")
print(f"twin spacing: {d/NM:.0f} nm")
print(f"lattice constant: {lattice/NM:.2f} nm")
print(f"bulk resistivity: {rho0/u:.2f} microohm cm")
print(f"grain-boundary specific resistivity: {gamma_grain:.1e} ohm m^2")
print(f"grain width: {grain/NM:.0f} nm")
print(f"film thickness: {thickness/NM:.0f} nm")
print(f"temperature coefficient: {temp_coeff:.3f} per K")
print(f"heating: {heating:.0f} K")
print("MAIN RESULT")
print(f"added by twins: {added:.3e} ohm m")
print(f"added by twins: {added/u:.4f} microohm cm")
print(f"share of bulk resistivity: {100*added/rho0:.2f} percent")
print(f"bulk plus twins: {(rho0+added)/u:.3f} microohm cm")
print("ELECTRON PICTURE")
print(f"electron density: {n*NM**3:.1f} per nm^3")
print(f"Fermi wave number: {kF*NM:.2f} per nm")
print(f"rho0 times mean free path: {rho_l:.3e} ohm m^2")
print(f"mean free path: {mfp/NM:.1f} nm")
print(f"mean free path / spacing: {mfp/d:.2f}")
print(f"R/T: {odds:.5f}")
print(f"reflection probability R: {100*R:.2f} percent")
print("TRANSPORT SOLUTION")
for s, value in zip(spacings_nm, solved):
    print(f"solved/given gamma at {s} nm: {value/gamma:.4f}")
print(f"solved twin addition at 15 nm: {added_solved/u:.4f} microohm cm")
print(f"angle-dependent R, gamma 15 nm / 200 nm: {angular[0]/angular[1]:.4f}")
print(f"R=0.5 at 5 nm, solved/weak formula: {strong:.4f}")
print(f"hot/cold twin gamma at 15 nm: {hot/solved[1]:.4f}")
print("NEGLECTED OR COMPARED EFFECTS")
print(f"two planes, coherent/incoherent: {coherent/incoherent:.4f}")
print(f"random current direction, spherical Fermi surface: {random_added/u:.4f} microohm cm")
print(f"ordinary grain boundaries: {grain_added/u:.4f} microohm cm")
print(f"grain boundaries at 15 nm: {grain_same_spacing/u:.2f} microohm cm")
print(f"grain/twin gamma ratio: {gamma_grain/gamma:.1f}")
print(f"film surfaces, formula: {surface_added/u:.4f} microohm cm")
print(f"film surfaces, integral: {surface_exact/u:.4f} microohm cm")
print(f"bulk rise on heating: {rho_hot_rise/u:.3f} microohm cm")
print(f"mean free path when hot: {mfp_hot/NM:.1f} nm")
print(f"heating that equals the twins: {kelvin_equal:.1f} K")
print("success")
```

Printed output:

```
INPUTS (material values rough)
twin specific resistivity: 1.70e-17 ohm m^2
twin spacing: 15 nm
lattice constant: 0.36 nm
bulk resistivity: 1.70 microohm cm
grain-boundary specific resistivity: 3.0e-16 ohm m^2
grain width: 500 nm
film thickness: 1000 nm
temperature coefficient: 0.004 per K
heating: 80 K
MAIN RESULT
added by twins: 1.133e-09 ohm m
added by twins: 0.1133 microohm cm
share of bulk resistivity: 6.67 percent
bulk plus twins: 1.813 microohm cm
ELECTRON PICTURE
electron density: 85.7 per nm^3
Fermi wave number: 13.64 per nm
rho0 times mean free path: 6.537e-16 ohm m^2
mean free path: 38.5 nm
mean free path / spacing: 2.56
R/T: 0.01734
reflection probability R: 1.70 percent
TRANSPORT SOLUTION
solved/given gamma at 5 nm: 0.9883
solved/given gamma at 15 nm: 0.9955
solved/given gamma at 60 nm: 0.9981
solved/given gamma at 200 nm: 0.9983
solved twin addition at 15 nm: 0.1128 microohm cm
angle-dependent R, gamma 15 nm / 200 nm: 0.9865
R=0.5 at 5 nm, solved/weak formula: 0.9072
hot/cold twin gamma at 15 nm: 1.0009
NEGLECTED OR COMPARED EFFECTS
two planes, coherent/incoherent: 0.9963
random current direction, spherical Fermi surface: 0.0378 microohm cm
ordinary grain boundaries: 0.0600 microohm cm
grain boundaries at 15 nm: 2.00 microohm cm
grain/twin gamma ratio: 17.6
film surfaces, formula: 0.0245 microohm cm
film surfaces, integral: 0.0249 microohm cm
bulk rise on heating: 0.544 microohm cm
mean free path when hot: 29.1 nm
heating that equals the twins: 16.7 K
success
```
